# Sampled-grating comb and Vernier tuning range

I want the reflection comb of a sampled grating, the period after which two unequal combs line up again, and the factor by which a small shift of one comb moves the coincidence. I then carry the result over to a laser with two silicon microrings near 1310 nm.

## Premises and conventions

1. Each waveguide carries one mode with real propagation constant $\beta(\nu)$, and forward waves vary as $e^{i(\beta z-2\pi\nu t)}$.
2. The group index $n_g=\dfrac{c}{2\pi}\dfrac{d\beta}{d\nu}$ is constant over the band and equal in all waveguides. Hence $\beta(\nu)-\beta(\nu')=2\pi n_g(\nu-\nu')/c$.
3. The sampled grating is a continuous grating of pitch $\Lambda$ and real coupling coefficient $\kappa>0$, multiplied by a window $s(z)$. The window is 1 in $N\ge 2$ bursts of length $Z_1$ that repeat with period $Z_0\ge Z_1$, and 0 elsewhere. All bursts therefore share one carrier phase.
4. I treat the grating reflection to first order in $\kappa$.
5. The rings are lossless. Each has two identical lossless couplers with frequency-independent self-coupling amplitude $t$, where $0<t<1$.
6. Ring $i$ has circumference $L_i$ and a tuner that adds a frequency-independent phase $\theta_i$ per turn.
7. Laser light passes both rings from input to drop port. Gain and all other losses are flat over the band, and a phase section places a cavity mode on the chosen ring coincidence.

## Step 1: the comb of a sampled grating

With forward amplitude $A$, backward amplitude $B$ and detuning $\delta=\beta-\pi/\Lambda$, the coupled-mode equations are

$$A'=i\kappa s(z)\,B\,e^{-2i\delta z},\qquad B'=-i\kappa s(z)\,A\,e^{2i\delta z}.$$

Nothing enters from the far end, so $B$ vanishes there. To first order in $\kappa$ I set $A=1$ in the second equation and integrate:

$$r=B(0)=i\kappa\int s(z)\,e^{2i\delta z}\,dz .$$

The burst that starts at $z=pZ_0$ contributes

$$\int_{pZ_0}^{pZ_0+Z_1}e^{2i\delta z}dz=e^{2i\delta pZ_0}\,e^{i\delta Z_1}\,\frac{\sin\delta Z_1}{\delta}.$$

The sum over $p=0,\dots,N-1$ is a finite geometric series, which gives

$$|r|=\kappa\left|\frac{\sin\delta Z_1}{\delta}\right|\left|\frac{\sin N\delta Z_0}{\sin\delta Z_0}\right| .$$

The last factor is the modulus of a sum of $N$ unit phasors. It cannot exceed $N$, and it reaches $N$ when all phasors are parallel, which means $2\delta Z_0=2\pi n$ with integer $n$. These principal maxima of the array factor define the comb:

$$\delta_n=\frac{\pi n}{Z_0}.$$

At a comb line I write $|r|=|\kappa_n|\,NZ_0$, so that $|\kappa_n|$ is the coupling coefficient of a uniform grating of length $NZ_0$ with the same first-order peak reflection. Inserting $\delta_n$ gives

$$\boxed{\kappa_n=\kappa\,\frac{Z_1}{Z_0}\,\frac{\sin(\pi nZ_1/Z_0)}{\pi nZ_1/Z_0}}$$

with the quotient read as 1 at $n=0$. The central line thus has $\kappa Z_1/Z_0$, the continuous coupling reduced by the filled fraction. For $Z_1=Z_0$ every line with $n\ne0$ vanishes, as it must for an uninterrupted grating.

Neighbouring lines differ by $\pi/Z_0$ in $\beta$. Premise 2 turns this into a frequency spacing

$$F=\frac{c}{2n_gZ_0}.$$

## Step 2: the comb of a ring

Let $\varphi_i=\beta L_i+\theta_i$ be the phase per turn. Light enters the ring with amplitude $i\sqrt{1-t^2}$ and leaves through the second coupler with the same factor. Each further turn multiplies the field by $t^2e^{i\varphi_i}$. Summing over all turns, I get a drop amplitude of modulus $(1-t^2)/|1-t^2e^{i\varphi_i}|$. Since

$$|1-t^2e^{i\varphi}|^2=1+t^4-2t^2\cos\varphi=(1-t^2)^2+4t^2\sin^2(\varphi/2),$$

the transmitted power fraction is

$$T_i=\frac{(1-t^2)^2}{(1-t^2)^2+4t^2\sin^2(\varphi_i/2)} .$$

It equals 1 when $\varphi_i=2\pi m$ with integer $m$, and is smaller otherwise. Neighbouring resonances differ by $2\pi/L_i$ in $\beta$, so

$$F_i=\frac{c}{n_gL_i}.$$

A ring therefore has the line spacing of a sampled grating with $Z_0=L_i/2$. Its lines have equal height in this model, so the envelope $\kappa_n$ does not enter.

If I raise the tuner phase by $\Delta\theta_i$, the resonance condition moves every line by $-F_i\,\Delta\theta_i/2\pi$. The comb shifts rigidly, and one full turn of phase brings it back onto itself.

## Step 3: when the two combs line up again

The product $T_1T_2$ reaches 1 where both rings resonate and is smaller elsewhere. By premise 7 the threshold is then lowest at a coincidence of the two combs.

I set the tuners so that both rings resonate at $\nu_0$, and count lines from there. I label the rings so that $F_1>F_2$, which means $L_1<L_2$, and write $D=F_1-F_2$. A further coincidence needs integers with

$$m_1F_1=m_2F_2 .$$

Now I choose the circumferences such that

$$M=\frac{F_2}{D}=\frac{L_1}{L_2-L_1}$$

is an integer. Then $F_2=MD$ and $F_1=(M+1)D$, and the condition becomes $m_1(M+1)=m_2M$. Consecutive integers have no common factor, so $M$ divides $m_1$. All solutions are $m_1=kM$, $m_2=k(M+1)$ with integer $k$. The coincidences therefore repeat after

$$\boxed{F_V=MF_1=\frac{F_1F_2}{F_1-F_2}=\frac{c}{n_g(L_2-L_1)}}$$

The integer condition matters. The distance $F_1F_2/D$ is $F_2/D$ spacings of comb 1, so without an integer $F_2/D$ comb 1 has no line at that distance from $\nu_0$.

## Step 4: the tuning lever

Let comb 1 shift by $s_1$ and comb 2 by $s_2$. I follow the coincidence between lines of equal number $m$. By Step 3 all others lie whole multiples of $F_V$ away. Its distance $x$ from $\nu_0$ satisfies

$$x=mF_1+s_1=mF_2+s_2 .$$

Subtraction gives $m=(s_2-s_1)/D$, so a coincidence occurs when $s_2-s_1$ is a whole multiple of $D$. Substituting $m$ back,

$$\boxed{x=\frac{F_1s_2-F_2s_1}{F_1-F_2}}$$

I read off three cases.

- **Comb 2 moves, comb 1 stays.** The lever is $x/s_2=F_1/D=M+1$. Each shift by $D$ moves the coincidence by one spacing $F_1$ of the resting comb.
- **Comb 1 moves, comb 2 stays.** The lever is $x/s_1=-F_2/D=-M$. The coincidence steps along comb 2, against the direction of the shift.
- **Both move by $s$.** Then $x=s$, and the lever is 1.

The numerator of the lever thus belongs to the comb that rests. A step $D$ of comb 2 takes a tuner phase of magnitude $2\pi D/F_2=2\pi/M$. After $M$ such steps comb 2 has moved by its own spacing $F_2$ and repeats, while $x$ has run through $MF_1=F_V$. With comb 1 at rest, one period therefore holds $M$ distinct channels.

## Step 5: from frequency to wavelength

With vacuum wavelength $\lambda=c/\nu$ and $\lambda_0=c/\nu_0$, a frequency offset $x$ gives

$$\lambda-\lambda_0=\frac{c}{\nu_0+x}-\frac{c}{\nu_0}=-\frac{\lambda_0^2x}{c}\,\frac{1}{1+x/\nu_0}.$$

To first order in $x/\nu_0$ the last factor is 1. Spacings, taken as positive, then become

$$\Delta\lambda=\frac{\lambda_0^2}{2n_gZ_0}\ \text{(sampled grating)},\qquad \Delta\lambda_i=\frac{\lambda_0^2}{n_gL_i}\ \text{(ring)}.$$

Every frequency spacing carries the same factor $\lambda_0^2/c$, so the Vernier results keep their form:

$$\boxed{\Delta\lambda_V=\frac{\Delta\lambda_1\,\Delta\lambda_2}{|\Delta\lambda_1-\Delta\lambda_2|},\qquad \left|\frac{\delta\lambda_{\rm laser}}{\delta\lambda_{\text{comb 2}}}\right|=\frac{\Delta\lambda_1}{|\Delta\lambda_1-\Delta\lambda_2|}}$$

The lever is that of comb 2 with comb 1 at rest. With the absolute values, both expressions hold whichever comb is the wider one. Without the first-order step, the neighbouring coincidences at $\nu_0\mp F_V$ lie at

$$|\lambda-\lambda_0|=\frac{\Delta\lambda_V}{1\mp F_V/\nu_0},$$

with the upper sign on the long-wavelength side. The repeat is even in frequency and uneven in wavelength.

## Numerical illustration: two silicon microrings

I take $\lambda_0=$ 1310 nm, circumferences $L_1=$ 160 µm and $L_2=$ 168 µm, and an assumed group index $n_g=$ 4.2 for both ring waveguides. The numbers below belong to this model.

The circumferences give $M=L_1/(L_2-L_1)=$ 20, an integer as required.

| Quantity | Frequency | Wavelength, first order |
|---|---|---|
| Spacing of ring 1 | 446 GHz | 2.55 nm |
| Spacing of ring 2 | 425 GHz | 2.43 nm |
| Difference of spacings | 21.2 GHz | 0.122 nm |
| Vernier period | 8922 GHz | 51.1 nm |

When I tune ring 2 alone, the lever is 21. A shift of its comb by 0.122 nm moves the laser by 2.55 nm, and takes a tuner phase of 0.314 rad.

With the full conversion, the next coincidence lies 53.1 nm away on the long-wavelength side and 49.2 nm away on the short-wavelength side. The first-order period of 51.1 nm falls between the two.